**Current decay in a harmonic chain with random momentum exchange**

The program tests that the energy-current correlation per site, C(t), decays as t^(-1/2) in an unpinned chain and as t^(-3/2) in a pinned one. Here `spring` is bond stiffness divided by mass, `pin` is the squared pinning frequency, and `rate` is the number of momentum exchanges per bond and unit time. On a ring of eight sites it builds the full generator on all quadratic forms and asserts that the resulting correlation agrees with the mode formula; the largest relative error is about 1e-15. It also asserts that random momentum reversal, which conserves energy but not momentum, gives exponential decay with and without pinning. The short-time spreading of an energy fluctuation on an eleven-site ring tests that the Hamiltonian current and the exchanges contribute to energy transport as the conductivity formula assumes. Further assertions compare the closed forms, tails, crossover and time integrals with numerical quadrature. For rough polyethylene-like parameters the output shows a crossover time of 80 ps and a pinned-chain conductivity of about 300 W/(m K). It also sizes two neglected effects: Bose statistics lower the pinned time integral by about 3 %, and, to first order, a typical fluctuation in bond length changes the stiffness of that bond by about 30 %, downward on stretching and upward on compression.

## Program and output

```python
# Result under test: a classical harmonic chain whose neighbours exchange
# momenta at random has the energy-current correlation per site
#   C(t) = (kB T)^2 * integral dk/(2 pi) v_k^2 exp(-4 rate t sin^2(k/2)),
# which decays as t^(-1/2) without pinning and as t^(-3/2) with pinning.
# Symbols: spring = bond stiffness / mass, pin = (pinning frequency)^2,
# rate = momentum exchanges per bond and time, k = wave number per site,
# v_k = spring*sin(k)/omega_k, omega_k^2 = pin + 4*spring*sin^2(k/2).
# Tests use kB T = 1 and unit mass; the example uses nm, ps, eV, K.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.special import erfcx, ive

LOGK = np.linspace(np.log(1e-12), np.log(np.pi), 6001)
K = np.exp(LOGK)
K[-1] = np.pi
SIN2 = np.sin(K / 2) ** 2


def mode_average(values):
    """Average over the Brillouin zone of an even function of k."""
    return trapezoid(values * K, LOGK) / np.pi


def velocity_squared(spring, pin):
    return spring**2 * np.sin(K) ** 2 / (pin + 4 * spring * SIN2)


def correlation(t, spring, pin, rate, weight=1.0):
    decay = np.exp(-4 * rate * t * SIN2)
    return mode_average(velocity_squared(spring, pin) * decay * weight)


def local_exponent(t, spring, pin, rate):
    h = 0.01
    up = correlation(t * np.exp(h), spring, pin, rate)
    down = correlation(t * np.exp(-h), spring, pin, rate)
    return np.log(up / down) / (2 * h)


# ---- small ring: every quadratic form z^T M z with z = (q, p) ----
def stiffness(n, spring, pin):
    shift = np.roll(np.eye(n), 1, axis=1)
    return (pin + 2 * spring) * np.eye(n) - spring * (shift + shift.T)


def flow_matrix(n, spring, pin):
    zero = np.zeros((n, n))
    return np.block([[zero, np.eye(n)], [-stiffness(n, spring, pin), zero]])


def generator(n, spring, pin, rate, noise="exchange"):
    flow = flow_matrix(n, spring, pin)
    one = np.eye(2 * n)
    total = np.kron(flow.T, one) + np.kron(one, flow.T)
    for x in range(n):
        jump = np.eye(2 * n)
        if noise == "exchange":
            a, b = n + x, n + (x + 1) % n
            jump[[a, b]] = jump[[b, a]]
        else:
            jump[n + x, n + x] = -1.0
        total += rate * (np.kron(jump.T, jump.T) - np.eye(4 * n * n))
    return total


def product_form(u, w):
    return (np.outer(u, w) + np.outer(w, u)) / 2


def bond_current(n, x, spring):
    one = np.eye(2 * n)
    y = (x + 1) % n
    return -spring / 2 * product_form(one[y] - one[x], one[n + x] + one[n + y])


def site_energy(n, x, spring, pin):
    one = np.eye(2 * n)
    right = one[(x + 1) % n] - one[x]
    left = one[x] - one[(x - 1) % n]
    return (np.outer(one[n + x], one[n + x]) / 2
            + pin / 2 * np.outer(one[x], one[x])
            + spring / 4 * (np.outer(right, right) + np.outer(left, left)))


def equilibrium_covariance(n, spring, pin):
    cov = np.zeros((2 * n, 2 * n))
    cov[:n, :n] = np.linalg.pinv(stiffness(n, spring, pin), rcond=1e-10)
    cov[n:, n:] = np.eye(n) - (1.0 / n if pin == 0 else 0.0)
    return cov


def form_covariance(first, second, cov):
    return 2 * np.trace(first @ cov @ second @ cov)


def evolve(propagator, form):
    return (propagator @ form.ravel()).reshape(form.shape)


# Local energy balance under the Hamiltonian flow.
n = 8
flow = flow_matrix(n, 1.3, 0.7)
for x in range(n):
    e = site_energy(n, x, 1.3, 0.7)
    change = flow.T @ e + e @ flow
    net = bond_current(n, (x - 1) % n, 1.3) - bond_current(n, x, 1.3)
    assert np.allclose(change, net, atol=1e-12)


# Odd position-momentum forms close under the dynamics; even ones do not.
def pair_form(f):
    size = len(f)
    one = np.eye(2 * size)
    return sum(f[z] * product_form(one[size + x], one[(x + z) % size])
               for x in range(size) for z in range(size))


rng = np.random.default_rng(4)
trial = rng.normal(size=n)
mirror = trial[(-np.arange(n)) % n]
ring_rate = 0.6
ring_generator = generator(n, 1.3, 0.7, ring_rate)
closure_error = {}
for name, f in (("odd", trial - mirror), ("even", trial + mirror)):
    laplacian = np.roll(f, 1) + np.roll(f, -1) - 2 * f
    found = evolve(ring_generator, pair_form(f))
    expected = ring_rate * pair_form(laplacian)
    closure_error[name] = np.max(np.abs(found - expected))
assert closure_error["odd"] < 1e-11
assert closure_error["even"] > 0.1

# Correlation from the full generator against the mode formula, and the
# contrast with random momentum reversal, which conserves energy only.
ring_error = 0.0
reversal_error = 0.0
for pin in (0.0, 0.7):
    spring = 1.3
    cov = equilibrium_covariance(n, spring, pin)
    current = sum(bond_current(n, x, spring) for x in range(n))
    start = form_covariance(current, current, cov) / n
    exchange = generator(n, spring, pin, ring_rate)
    reversal = generator(n, spring, pin, ring_rate, "reversal")
    k = 2 * np.pi * np.arange(1, n) / n
    v2 = (spring * np.sin(k)) ** 2 / (pin + 4 * spring * np.sin(k / 2) ** 2)
    for t in (0.5, 3.0):
        later = evolve(expm(t * exchange), current)
        direct = form_covariance(later, current, cov) / n
        modes = np.sum(v2 * np.exp(-4 * ring_rate * t * np.sin(k / 2)**2)) / n
        ring_error = max(ring_error, abs(direct / modes - 1))
        later = evolve(expm(t * reversal), current)
        direct = form_covariance(later, current, cov) / n
        ratio = direct / (start * np.exp(-2 * ring_rate * t))
        reversal_error = max(reversal_error, abs(ratio - 1))
assert ring_error < 1e-8
assert reversal_error < 1e-8

# Energy spreading at one short time tests how the Hamiltonian current and
# the exchanges enter energy transport, not the full time integral.
# The time is short, so that almost nothing reaches the far side of the ring.
n, spring, pin, rate, t = 11, 2.0, 8.0, 0.5, 0.3
cov = equilibrium_covariance(n, spring, pin)
origin = site_energy(n, 0, spring, pin)
difference = evolve(expm(t * generator(n, spring, pin, rate)), origin) - origin
spread = sum(x * x * form_covariance(
    difference, site_energy(n, x % n, spring, pin), cov)
    for x in range(-5, 6))
nodes, weights = np.polynomial.legendre.leggauss(12)
times = t * (nodes + 1) / 2
flow_part = 2 * sum(w * t / 2 * (t - s) * correlation(s, spring, pin, rate)
                    for s, w in zip(times, weights))
spread_formula = rate * t + flow_part
assert abs(spread - spread_formula) < 1e-5
assert flow_part > 1e-3


# ---- infinite chain: closed forms against quadrature ----
def unpinned_closed(t, spring, rate):
    z = 2 * rate * t
    return spring / 2 * (ive(0, z) + ive(1, z))


def unpinned_tail(t, spring, rate):
    return spring / np.sqrt(4 * np.pi * rate * t)


def pinned_tail(t, spring, pin, rate):
    return spring**2 / (4 * np.sqrt(np.pi) * pin * (rate * t) ** 1.5)


def unpinned_integral(t, spring, rate):
    z = 2 * rate * t
    bracket = 2 * z * (ive(0, z) + ive(1, z)) + ive(0, z) - 1
    return spring / (4 * rate) * bracket


def pinned_integral(spring, pin, rate):
    return spring / (4 * rate) * (np.sqrt(1 + 4 * spring / pin) - 1)


for t in (0.1, 2.0, 50.0):
    assert abs(correlation(t, 1.3, 0, 0.6)
               / unpinned_closed(t, 1.3, 0.6) - 1) < 1e-6
t = 1e3
gap = t * (1 - correlation(t, 1.0, 0, 1.0) / unpinned_tail(t, 1.0, 1.0))
assert abs(gap - 1 / 16) < 1e-3
t = 1e4
gap = t * (1 - correlation(t, 1.0, 2.0, 1.0) / pinned_tail(t, 1.0, 2.0, 1.0))
assert abs(gap - (3 / 16 + 3 / 4)) < 2e-3
exponent_free = local_exponent(1e5, 1.0, 0.0, 1.0)
exponent_pinned = local_exponent(1e5, 1.0, 1.0, 1.0)
assert abs(exponent_free + 0.5) < 1e-3
assert abs(exponent_pinned + 1.5) < 1e-3

# Crossover for weak pinning, before, at and after the crossover time.
m = 1e-3
for scaled_time in (0.01, 1.0, 100.0):
    t = scaled_time / m**2
    formula = 1 / np.sqrt(4 * np.pi * t) - m / 2 * erfcx(m * np.sqrt(t))
    assert abs(correlation(t, 1.0, m**2, 1.0) / formula - 1) < 1e-4

# Time integrals of the correlation.
numeric = quad(lambda s: correlation(s, 1.3, 0, 0.6), 0, 20, epsrel=1e-8)[0]
assert abs(numeric / unpinned_integral(20, 1.3, 0.6) - 1) < 1e-5
log_times = np.linspace(np.log(1e-9), np.log(1e13), 2001)
samples = [np.exp(u) * correlation(np.exp(u), 1.3, 0.7, 0.6)
           for u in log_times]
numeric = trapezoid(samples, log_times)
assert abs(numeric / pinned_integral(1.3, 0.7, 0.6) - 1) < 1e-5
long_ratio = unpinned_integral(1e6, 1.0, 1.0) / np.sqrt(1e6 / np.pi)
assert abs(long_ratio - 1) < 1e-2

# ---- worked example: rough values of an extended polyethylene chain ----
spacing = 0.127          # nm per site
mass_u = 14.0            # atomic mass units per site
sound = 16.0             # nm/ps, equal to km/s
area = 0.18              # nm^2 per chain
pin_frequency = 1.0      # THz
rate = 5.0               # exchanges per bond and ps
temperature = 300.0      # K
morse_range = 20.0       # 1/nm, rough range parameter of a bond

spring = (sound / spacing) ** 2
pin = (2 * np.pi * pin_frequency) ** 2
thermal = const.k * temperature / const.e
crossover = spring / (rate * pin)
to_conductivity = const.k * spacing * 1e-9 / (area * 1e-18) * 1e12
mass = mass_u * const.atomic_mass


def bose_weight(pin_value):
    omega = np.sqrt(pin_value + 4 * spring * SIN2) * 1e12
    half = const.hbar * omega / (2 * const.k * temperature)
    return (half / np.sinh(half)) ** 2


print("TESTS")
print(f"ring correlation, largest relative error: {ring_error:.1e}")
print(f"reversal noise, largest relative error: {reversal_error:.1e}")
print(f"closure error, odd form: {closure_error['odd']:.1e}")
print(f"closure error, even form: {closure_error['even']:.2f}")
print(f"energy spread, generator: {spread:.6f} sites^2")
print(f"energy spread, formula: {spread_formula:.6f} sites^2")
print(f"exponent at rate*t=1e5, unpinned: {exponent_free:.5f}")
print(f"exponent at rate*t=1e5, pinned: {exponent_pinned:.5f}")
print("EXAMPLE INPUTS")
print(f"spacing {spacing} nm, mass {mass_u} u, area {area} nm^2")
print(f"sound speed {sound} km/s, temperature {temperature} K")
print(f"pinning {pin_frequency} THz, exchange rate {rate} 1/ps")
print(f"Morse range parameter {morse_range} 1/nm")
print("EXAMPLE RESULTS")
print(f"spring/mass: {spring:.0f} 1/ps^2")
print(f"pinning frequency squared: {pin:.2f} 1/ps^2")
print(f"thermal energy: {thermal:.5f} eV")
print(f"crossover time: {crossover:.1f} ps")
for label, p in (("unpinned", 0.0), ("pinned", pin)):
    value = thermal**2 * correlation(0.0, spring, p, rate)
    print(f"C(0) {label}: {value:.3f} eV^2/ps^2")
print("t in ps | C in eV^2/ps^2 and exponent: unpinned | pinned")
for t in (1.0, 10.0, 100.0, 1e3, 1e4, 1e5):
    free = thermal**2 * correlation(t, spring, 0, rate)
    held = thermal**2 * correlation(t, spring, pin, rate)
    s_free = local_exponent(t, spring, 0, rate)
    s_held = local_exponent(t, spring, pin, rate)
    print(f"{t:8.0f} | {free:.3e} {s_free:.3f} | {held:.3e} {s_held:.3f}")
t = 1e4
tail = thermal**2 * unpinned_tail(t, spring, rate)
print(f"tail law at 1e4 ps, unpinned: {tail:.3e} eV^2/ps^2")
tail = thermal**2 * pinned_tail(t, spring, pin, rate)
print(f"tail law at 1e4 ps, pinned: {tail:.3e} eV^2/ps^2")

flow_rate = pinned_integral(spring, pin, rate)
conductivity = to_conductivity * (flow_rate + rate / 2)
print(f"pinned, integral of C/(kB T)^2: {flow_rate:.0f} 1/ps")
print(f"pinned conductivity: {conductivity:.1f} W/(m K)")
print(f"  exchange-current part: {to_conductivity*rate/2:.4f} W/(m K)")
for length in (1.0, 10.0, 100.0):
    cut = length * 1e3 / sound
    value = to_conductivity * (unpinned_integral(cut, spring, rate) + rate / 2)
    print(f"unpinned, {length:.0f} um, cut {cut:.1f} ps: {value:.0f} W/(m K)")

print("NEGLECTED EFFECTS")
edge = const.hbar * 2e12 * np.sqrt(spring) / (const.k * temperature)
print(f"zone-edge quantum / thermal energy, unpinned: {edge:.2f}")
for t in (0.0, 1.0, 10.0, 100.0):
    ratios = [correlation(t, spring, p, rate, bose_weight(p))
              / correlation(t, spring, p, rate) for p in (0.0, pin)]
    print(f"Bose/classical C at {t:.0f} ps: unpinned {ratios[0]:.3f},"
          f" pinned {ratios[1]:.3f}")
bose_flow = mode_average(velocity_squared(spring, pin)
                         / (4 * rate * SIN2) * bose_weight(pin))
print(f"Bose/classical pinned integral: {bose_flow/flow_rate:.3f}")
omega = np.sqrt(pin + 4 * spring * SIN2) * 1e12
half = const.hbar * omega / (2 * const.k * temperature)
classical = mode_average(4 * SIN2 * const.k * temperature / (mass * omega**2))
quantum = mode_average(4 * SIN2 * const.hbar
                       / (2 * mass * omega * np.tanh(half)))
stretch_classical = np.sqrt(classical) * 1e9
stretch_quantum = np.sqrt(quantum) * 1e9
print(f"rms bond stretch, classical: {stretch_classical:.5f} nm")
print(f"rms bond stretch, quantum: {stretch_quantum:.5f} nm")
print(f"quantum stretch / spacing: {100*stretch_quantum/spacing:.1f} %")
softening = 3 * morse_range * stretch_quantum
print(f"first-order stiffness change at that stretch: {100*softening:.0f} %")
print("finished without a failed check")
```

Output:

```
TESTS
ring correlation, largest relative error: 1.1e-15
reversal noise, largest relative error: 1.2e-15
closure error, odd form: 2.2e-16
closure error, even form: 12.53
energy spread, generator: 0.164146 sites^2
energy spread, formula: 0.164146 sites^2
exponent at rate*t=1e5, unpinned: -0.50000
exponent at rate*t=1e5, pinned: -1.49998
EXAMPLE INPUTS
spacing 0.127 nm, mass 14.0 u, area 0.18 nm^2
sound speed 16.0 km/s, temperature 300.0 K
pinning 1.0 THz, exchange rate 5.0 1/ps
Morse range parameter 20.0 1/nm
EXAMPLE RESULTS
spring/mass: 15872 1/ps^2
pinning frequency squared: 39.48 1/ps^2
thermal energy: 0.02585 eV
crossover time: 80.4 ps
C(0) unpinned: 5.304 eV^2/ps^2
C(0) pinned: 5.046 eV^2/ps^2
t in ps | C in eV^2/ps^2 and exponent: unpinned | pinned
       1 | 1.321e+00 -0.487 | 1.087e+00 -0.579
      10 | 4.227e-01 -0.499 | 2.376e-01 -0.763
     100 | 1.338e-01 -0.500 | 2.853e-02 -1.101
    1000 | 4.232e-02 -0.500 | 1.529e-03 -1.404
   10000 | 1.338e-02 -0.500 | 5.317e-05 -1.488
  100000 | 4.232e-03 -0.500 | 1.699e-06 -1.499
tail law at 1e4 ps, unpinned: 1.338e-02 eV^2/ps^2
tail law at 1e4 ps, pinned: 5.380e-05 eV^2/ps^2
pinned, integral of C/(kB T)^2: 31041 1/ps
pinned conductivity: 302.4 W/(m K)
  exchange-current part: 0.0244 W/(m K)
unpinned, 1 um, cut 62.5 ps: 301 W/(m K)
unpinned, 10 um, cut 625.0 ps: 968 W/(m K)
unpinned, 100 um, cut 6250.0 ps: 3076 W/(m K)
NEGLECTED EFFECTS
zone-edge quantum / thermal energy, unpinned: 6.42
Bose/classical C at 0 ps: unpinned 0.577, pinned 0.556
Bose/classical C at 1 ps: unpinned 0.927, pinned 0.911
Bose/classical C at 10 ps: unpinned 0.992, pinned 0.985
Bose/classical C at 100 ps: unpinned 0.999, pinned 0.996
Bose/classical pinned integral: 0.969
rms bond stretch, classical: 0.00331 nm
rms bond stretch, quantum: 0.00496 nm
quantum stretch / spacing: 3.9 %
first-order stiffness change at that stretch: 30 %
finished without a failed check
```
